# The kink in the magnesium Ellingham line at the boiling point: verification in Python

```python
"""
Result under test: the Ellingham line of 2 Mg + O2 -> 2 MgO gets steeper at
the boiling point of Mg by 2*L/Tb per mole of O2, where L is the enthalpy of
vaporisation per mole of Mg and Tb the boiling temperature at 1 bar.
Method: Gibbs energies of all species are built from partition functions, a
Debye solid and a liquid of constant heat capacity. The slopes are measured
by one-sided finite differences on the complete line.
Symbols: T temperature (K), p pressure (Pa), G and mu Gibbs energy per mole
(J/mol), H enthalpy (J/mol), S entropy (J/(K mol)), C heat capacity.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

R, k_B, h_P, N_A = const.R, const.k, const.h, const.N_A
BAR, ATM, TORR = const.bar, const.atm, const.torr

# Given data
T_BOIL = 1363.0          # K
L_VAP = 128.0e3          # J per mole Mg
# Rough material parameters
C_LIQ = 34.0             # J/(K mol), liquid Mg
THETA_MGO = 760.0        # K, effective Debye temperature of MgO
H_REACTION = -1200.0e3   # J per mole O2, at T_BOIL with liquid Mg
THETA_ROT, THETA_VIB = 2.07, 2270.0   # K, O2 molecule
T_MELT = 923.0           # K, melting point of Mg
MASS_MG, MASS_O2 = 24.305, 31.998     # atomic mass units
C_GAS = 2.5 * R


def mu_translation(T, p, mass_u):
    """Chemical potential of structureless ideal-gas particles."""
    m = mass_u * const.atomic_mass
    wavelength = h_P / math.sqrt(2 * math.pi * m * k_B * T)
    return -R * T * math.log(k_B * T / (p * wavelength**3))


def mu_mg_gas(T, p=BAR):
    return mu_translation(T, p, MASS_MG)


def mu_o2(T):
    rotation = T / (2 * THETA_ROT)
    vibration = 1 / (1 - math.exp(-THETA_VIB / T))
    return (mu_translation(T, BAR, MASS_O2)
            - R * T * math.log(3 * rotation * vibration))


def h_o2(T):
    return 3.5 * R * T + R * THETA_VIB / math.expm1(THETA_VIB / T)


def debye_function(x):
    value = quad(lambda t: t**3 / math.expm1(t) if t > 0 else 0.0, 0, x)[0]
    return 3 * value / x**3


def g_oxide_thermal(T, theta):
    x = theta / T
    return 2 * R * T * (3 * math.log(-math.expm1(-x)) - debye_function(x))


def h_oxide_thermal(T, theta):
    return 6 * R * T * debye_function(theta / T)


def make_liquid(T0, latent, p0):
    """Liquid with given latent heat that coexists with vapour at T0, p0."""
    a = C_GAS * T0 - latent - C_LIQ * T0
    b = (mu_mg_gas(T0, p0) - a + C_LIQ * T0 * math.log(T0)) / T0
    return a, b


def mu_liquid(T, liquid):
    a, b = liquid
    return a + b * T - C_LIQ * T * math.log(T)


def h_liquid(T, liquid):
    return liquid[0] + C_LIQ * T


def coexistence_temperature(liquid, p):
    return brentq(lambda T: mu_liquid(T, liquid) - mu_mg_gas(T, p),
                  700, 1900, xtol=1e-10)


def make_line(liquid, p=BAR, theta=THETA_MGO, h_reaction=H_REACTION):
    """Reaction Gibbs energy per mole O2 with the stable phase of Mg."""
    offset = 0.5 * (h_reaction + 2 * h_liquid(T_BOIL, liquid)
                    + h_o2(T_BOIL)) - h_oxide_thermal(T_BOIL, theta)

    def line(T):
        mu_mg = min(mu_liquid(T, liquid), mu_mg_gas(T, p))
        return 2 * (offset + g_oxide_thermal(T, theta)) - 2 * mu_mg - mu_o2(T)
    return line


def one_sided_slope(f, T, side, step=0.5):
    s = side * step
    return (-3 * f(T) + 4 * f(T + s) - f(T + 2 * s)) / (2 * s)


def slopes_at(f, T):
    return one_sided_slope(f, T, -1), one_sided_slope(f, T, +1)


# ---- the kink at the boiling point
liquid = make_liquid(T_BOIL, L_VAP, BAR)
line = make_line(liquid)
T_kink = coexistence_temperature(liquid, BAR)
slope_below, slope_above = slopes_at(line, T_kink)
jump = slope_above - slope_below
formula = 2 * L_VAP / T_BOIL
assert abs(T_kink - T_BOIL) < 1e-6
assert abs(jump - formula) < 1e-3
assert round(formula) == 188
assert slope_above > slope_below > 0
assert mu_liquid(T_BOIL - 20, liquid) < mu_mg_gas(T_BOIL - 20)
assert mu_liquid(T_BOIL + 20, liquid) > mu_mg_gas(T_BOIL + 20)
# Continuity: the difference across the kink vanishes with the interval
assert abs(line(T_kink + 1e-6) - line(T_kink - 1e-6)) < 0.01

# ---- slopes against entropies obtained from (H - G)/T
S_gas = (C_GAS * T_BOIL - mu_mg_gas(T_BOIL)) / T_BOIL
S_liq = (h_liquid(T_BOIL, liquid) - mu_liquid(T_BOIL, liquid)) / T_BOIL
S_o2 = (h_o2(T_BOIL) - mu_o2(T_BOIL)) / T_BOIL
S_oxide = (h_oxide_thermal(T_BOIL, THETA_MGO)
           - g_oxide_thermal(T_BOIL, THETA_MGO)) / T_BOIL
assert abs(slope_below - (2 * S_liq + S_o2 - 2 * S_oxide)) < 1e-3
assert abs(slope_above - (2 * S_gas + S_o2 - 2 * S_oxide)) < 1e-3

# ---- latent heat recovered from the vapour-pressure curve


def log_vapour_pressure(T):
    return brentq(lambda y: mu_liquid(T, liquid) - mu_mg_gas(T, math.exp(y)),
                  math.log(1.0), math.log(1e8), xtol=1e-13)


T_lo, T_hi = T_BOIL - 1, T_BOIL + 1
latent_from_pressure = -R * (
    log_vapour_pressure(T_hi) - log_vapour_pressure(T_lo)
) / (1 / T_hi - 1 / T_lo)
assert abs(latent_from_pressure - L_VAP) < 1.0

# ---- another oxide: slopes change, the jump does not
other = make_line(liquid, theta=500.0, h_reaction=-900e3)
other_below, other_above = slopes_at(other, T_kink)
assert abs(other_below - slope_below) > 10
assert abs((other_above - other_below) - formula) < 1e-3

# ---- Mg vapour held at 10 Torr: kink temperature is an output
p_low = 10 * TORR
T_low = coexistence_temperature(liquid, p_low)
low_below, low_above = slopes_at(make_line(liquid, p=p_low), T_low)
jump_low = low_above - low_below
latent_low = L_VAP + (C_GAS - C_LIQ) * (T_low - T_BOIL)
assert T_MELT < T_low < T_BOIL
assert abs(jump_low - 2 * latent_low / T_low) < 1e-3

# ---- curvature beyond the kink, 100 K higher
T_up = T_BOIL + 100


def liquid_branch(T):
    """The line continued with (metastable) liquid Mg."""
    return line(T) + 2 * (min(mu_liquid(T, liquid), mu_mg_gas(T))
                          - mu_liquid(T, liquid))


extra_rise = line(T_up) - liquid_branch(T_up)
gap_up = (one_sided_slope(line, T_up, 1)
          - one_sided_slope(liquid_branch, T_up, 1))
gap_change = gap_up - jump
gap_formula = 2 * (C_GAS - C_LIQ) * math.log(T_up / T_BOIL)
assert abs(gap_change - gap_formula) < 1e-3
assert abs(extra_rise / (100 * formula) - 1) < 0.02

# ---- if the given boiling point refers to 1 atm instead of 1 bar
liquid_atm = make_liquid(T_BOIL, L_VAP, ATM)
T_bar = coexistence_temperature(liquid_atm, BAR)
atm_below, atm_above = slopes_at(make_line(liquid_atm), T_bar)
shift_atm = (atm_above - atm_below) - formula
assert 0 < shift_atm < 1

# ---- non-ideal vapour: rough Lennard-Jones pair potential for Mg atoms
WELL, SIGMA = 0.05 * const.e, 0.35e-9


def second_virial(T):
    def integrand(x):
        if x < 0.2:
            return -x * x
        u = 4 * WELL * (x**-12 - x**-6)
        return math.expm1(-u / (k_B * T)) * x * x
    total = sum(quad(integrand, lo, hi, epsabs=1e-12, epsrel=1e-10)[0]
                for lo, hi in ((0, 0.2), (0.2, 1), (1, 3), (3, np.inf)))
    return -2 * math.pi * N_A * SIGMA**3 * total


T_red = k_B * T_BOIL / WELL
series = -sum(2**(j + 0.5) / (4 * math.factorial(j)) * gamma((2 * j - 1) / 4)
              * T_red**(-(2 * j + 1) / 4) for j in range(40))
B_vir = second_virial(T_BOIL)
assert abs(B_vir / (2 * math.pi * N_A * SIGMA**3 / 3) - series) < 1e-5
dB_dT = (second_virial(T_BOIL + 5) - second_virial(T_BOIL - 5)) / 10
h_departure = (B_vir - T_BOIL * dB_dT) * BAR
shift_nonideal = -2 * h_departure / T_BOIL
assert abs(shift_nonideal) < 0.5

# ---- excited Mg atoms: lowest triplet, nine states, roughly 2.7 eV up
E_TRIPLET = 2.7
excited = 9 * math.exp(-E_TRIPLET * const.e / (k_B * T_BOIL))
assert excited < 1e-6
shift_enthalpy = 2 * 2.0e3 / T_BOIL


def show(label, value, digits, unit):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (material parameters below the first two are rough)")
show("boiling temperature", T_BOIL, 0, "K")
show("vaporisation enthalpy", L_VAP / 1e3, 0, "kJ/mol Mg")
show("liquid Mg heat capacity", C_LIQ, 0, "J/(K mol)")
show("MgO Debye temperature", THETA_MGO, 0, "K")
show("O2 rotational temperature", THETA_ROT, 2, "K")
show("O2 vibrational temperature", THETA_VIB, 0, "K")
show("reaction enthalpy, liquid Mg", H_REACTION / 1e3, 0, "kJ/mol O2")
show("Mg melting temperature", T_MELT, 0, "K")
print("MAIN RESULT")
show("vaporisation entropy L/Tb", L_VAP / T_BOIL, 2, "J/K per mol Mg")
show("slope jump from formula", formula, 2, "J/K per mol O2")
show("slope jump measured on line", jump, 2, "J/K per mol O2")
show("same jump per molecule", 1e3 * formula / (N_A * const.e), 3,
     "meV/K per O2")
print("THE LINE AT THE BOILING POINT")
show("entropy of Mg gas", S_gas, 1, "J/(K mol)")
show("entropy of liquid Mg", S_liq, 1, "J/(K mol)")
show("entropy of O2", S_o2, 1, "J/(K mol)")
show("entropy of MgO", S_oxide, 1, "J/(K mol)")
show("slope just below", slope_below, 1, "J/K per mol O2")
show("slope just above", slope_above, 1, "J/K per mol O2")
show("reaction Gibbs energy", line(T_BOIL) / 1e3, 0, "kJ/mol O2")
show("latent heat from vapour pressure", latent_from_pressure / 1e3, 3,
     "kJ/mol Mg")
show("jump with another oxide model", other_above - other_below, 2,
     "J/K per mol O2")
print("100 K ABOVE THE BOILING POINT")
show("extra rise over liquid line", extra_rise / 1e3, 2, "kJ/mol O2")
show("jump times 100 K", formula * 100 / 1e3, 2, "kJ/mol O2")
show("change of slope separation", gap_change, 2, "J/K per mol O2")
print("MG VAPOUR HELD AT LOW PRESSURE")
show("vapour pressure", p_low / TORR, 0, "Torr")
show("kink temperature", T_low, 0, "K")
show("latent heat there", latent_low / 1e3, 1, "kJ/mol Mg")
show("slope jump there", jump_low, 1, "J/K per mol O2")
print("NEGLECTED EFFECTS ON THE JUMP")
show("1-bar point if Tb is for 1 atm", T_bar, 1, "K")
show("resulting shift of jump", shift_atm, 2, "J/K per mol O2")
show("rough pair well depth", WELL / const.e, 2, "eV")
show("rough pair diameter", SIGMA * 1e9, 2, "nm")
show("second virial coefficient", B_vir * 1e6, 0, "cm3/mol")
show("enthalpy departure at 1 bar", h_departure, 1, "J/mol Mg")
show("shift from non-ideal vapour", shift_nonideal, 3, "J/K per mol O2")
show("rough Mg triplet energy", E_TRIPLET, 1, "eV")
print(f"excited Mg atoms per ground-state atom: {excited:.1e}")
show("shift for 2 kJ/mol more enthalpy", shift_enthalpy, 1, "J/K per mol O2")
print("every check passed")
```

Running it gives:

```
INPUTS (material parameters below the first two are rough)
boiling temperature: 1363 K
vaporisation enthalpy: 128 kJ/mol Mg
liquid Mg heat capacity: 34 J/(K mol)
MgO Debye temperature: 760 K
O2 rotational temperature: 2.07 K
O2 vibrational temperature: 2270 K
reaction enthalpy, liquid Mg: -1200 kJ/mol O2
Mg melting temperature: 923 K
MAIN RESULT
vaporisation entropy L/Tb: 93.91 J/K per mol Mg
slope jump from formula: 187.82 J/K per mol O2
slope jump measured on line: 187.82 J/K per mol O2
same jump per molecule: 1.947 meV/K per O2
THE LINE AT THE BOILING POINT
entropy of Mg gas: 180.2 J/(K mol)
entropy of liquid Mg: 86.3 J/(K mol)
entropy of O2: 254.3 J/(K mol)
entropy of MgO: 96.0 J/(K mol)
slope just below: 234.9 J/K per mol O2
slope just above: 422.7 J/K per mol O2
reaction Gibbs energy: -880 kJ/mol O2
latent heat from vapour pressure: 128.000 kJ/mol Mg
jump with another oxide model: 187.82 J/K per mol O2
100 K ABOVE THE BOILING POINT
extra rise over liquid line: 18.69 kJ/mol O2
jump times 100 K: 18.78 kJ/mol O2
change of slope separation: -1.87 J/K per mol O2
MG VAPOUR HELD AT LOW PRESSURE
vapour pressure: 10 Torr
kink temperature: 992 K
latent heat there: 132.9 kJ/mol Mg
slope jump there: 268.0 J/K per mol O2
NEGLECTED EFFECTS ON THE JUMP
1-bar point if Tb is for 1 atm: 1361.4 K
resulting shift of jump: 0.25 J/K per mol O2
rough pair well depth: 0.05 eV
rough pair diameter: 0.35 nm
second virial coefficient: -21 cm3/mol
enthalpy departure at 1 bar: -9.2 J/mol Mg
shift from non-ideal vapour: 0.014 J/K per mol O2
rough Mg triplet energy: 2.7 eV
excited Mg atoms per ground-state atom: 9.4e-10
shift for 2 kJ/mol more enthalpy: 2.9 J/K per mol O2
every check passed
```
